# A branch-free solver for undoped films with two independent gates: a numerical check

```python
"""Independent-gate undoped film: u'' = k exp(u), 0<z<1, with
u'(0)=gam1*(u0-g1), u'(1)=gam2*(g2-u1).
Result under test: exp(-u/2) is proportional to C(p z^2)+b z S(p z^2), where
C(p)=sum p^n/(2n)!, S(p)=sum p^n/(2n+1)!, b=gam1*(g1-u0)/2 and
p=b^2-(k/2)exp(u0). One increasing convex scalar equation fixes u0, and
integral exp(u) dz = S(p) exp((u0+u1)/2).
u: potential over thermal voltage; z: depth over film thickness;
k: scaled intrinsic density; gam: oxide-to-film capacitance ratio;
g: gate voltage over thermal voltage; p: signed parameter.
"""
from collections import namedtuple
from math import factorial
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import solve_bvp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

COEF_C = [1 / factorial(2*n) for n in range(12)][::-1]
COEF_S = [1 / factorial(2*n + 1) for n in range(12)][::-1]
COEF_K = [(n + 1) / factorial(2*n + 3) for n in range(12)][::-1]


def entire(p):
    """C, S and K=dS/dp for either sign of p."""
    if abs(p) < 1:
        return tuple(float(np.polyval(c, p)) for c in (COEF_C, COEF_S, COEF_K))
    r = np.sqrt(abs(p))
    if p > 0:
        c, s = np.cosh(r), np.sinh(r) / r
    else:
        c, s = np.cos(r), np.sin(r) / r
    return c, s, (c - s) / (2*p)


Shot = namedtuple("Shot", "R dR u1 p b D du1")


def shoot(u0, film):
    """Residual at the far gate; None if the potential diverges in the film."""
    k, gam1, g1, gam2, g2 = film
    b = gam1 * (g1 - u0) / 2
    source = k * np.exp(u0) / 2
    p = b*b - source
    if p <= -np.pi**2:
        return None
    c, s, ks = entire(p)
    D = c + b*s
    if D <= 0:
        return None
    E = p*s + b*c
    dp, db = -gam1*b - source, -gam1/2
    dD = dp * (s/2 + b*ks) + db*s
    dE = dp * (s + p*ks + b*s/2) + db*c
    u1 = u0 - 2*np.log(D)
    du1 = 1 - 2*dD/D
    R = -2*E/D + gam2*(u1 - g2)
    dR = -2*(dE/D - (E/D)*(dD/D)) + gam2*du1
    return Shot(R, dR, u1, p, b, D, du1)


State = namedtuple("State", "u0 u1 p b D du1 charge steps film")


def solve(film):
    """Gate 1 of the returned state is the gate with the higher g."""
    k, gam1, g1, gam2, g2 = film
    if g2 > g1:
        film = (k, gam2, g2, gam1, g1)
    g_high = film[2]
    steps, width = 0, 1.0
    while True:
        low = g_high - width
        trial = shoot(low, film)
        steps += 1
        if trial is not None and trial.R < 0:
            break
        width *= 2
        assert steps < 30
    high, u = g_high, g_high
    while True:
        steps += 1
        assert steps < 120, "no convergence"
        trial = shoot(u, film)
        if trial is None:
            high = u
            u = (low + high) / 2
            continue
        move = trial.R / trial.dR
        if abs(move) < 1e-12 * (1 + abs(u)):
            break
        if trial.R < 0:
            low = u
        else:
            high = u
        candidate = u - move
        u = candidate if low < candidate < high else (low + high) / 2
    s = entire(trial.p)[1]
    charge = film[0] * s * np.exp((u + trial.u1) / 2)
    return State(u, trial.u1, trial.p, trial.b, trial.D, trial.du1,
                 charge, steps, film)


def profile(state, z):
    out = []
    for x in z:
        c, s, _ = entire(state.p * x*x)
        out.append(state.u0 - 2*np.log(c + state.b*x*s))
    return np.array(out)


# ---------- device: rough typical values for a silicon fin ----------
THICK, OX1, OX2 = 10.0, 1.0, 2.0            # nm
EPS_SI, EPS_OX = 11.7, 3.9
NI300, TEMP = 1e10, 300.0                   # cm^-3, K
VG1 = 0.6                                   # V
M_HEAVY, M_LIGHT = 0.92, 0.19               # electron masses


def device(vg1, vg2, temp=TEMP, ni=NI300, thick=THICK, ox1=OX1, ox2=OX2):
    vt = sc.k * temp / sc.e
    k = sc.e * ni*1e6 * (thick*1e-9)**2 / (sc.epsilon_0 * EPS_SI * vt)
    ratio = EPS_OX * thick / EPS_SI
    return k, ratio/ox1, vg1/vt, ratio/ox2, vg2/vt


VT = sc.k * TEMP / sc.e
K0, GAM1, G1, GAM2, _ = device(VG1, 0.0)
bohr = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
k_atomic = (4*np.pi * NI300*1e6*bohr**3 * (THICK*1e-9/bohr)**2
            / (EPS_SI * sc.k*TEMP/hartree))
assert abs(k_atomic/K0 - 1) < 1e-7


def sheet(state, ni=NI300):
    """Electron sheet density in cm^-2."""
    return ni * THICK*1e-7 * state.charge / state.film[0]


# ---------- entire functions against high precision ----------
mp.mp.dps = 50


def precise(p):
    r = mp.sqrt(mp.mpf(p))
    c, s = mp.cosh(r), mp.sinh(r)/r
    return [mp.re(c), mp.re(s), mp.re((c - s)/(2*mp.mpf(p)))]


entire_error = 0.0
for p in (-9.5, -4.0, -1.001, -0.999, -1e-3, -1e-10, 1e-10, 1e-3,
          0.999, 1.001, 7.0, 60.0):
    for a, b in zip(entire(p), precise(p)):
        entire_error = max(entire_error, float(abs(a - b) / max(abs(b), 0.01)))
assert entire_error < 1e-13
closed_error = 0.0
for p in np.linspace(1e-10, 2e-10, 41):
    r = np.sqrt(p)
    closed = (np.cosh(r) - np.sinh(r)/r) / (2*p)
    closed_error = max(closed_error, abs(closed/float(precise(p)[2]) - 1))
assert closed_error > 1e-8

# ---------- crossing p=0 from the linear solution for exp(-u/2) ----------
u_cross = brentq(lambda u: GAM1*(G1 - u)/2 - np.sqrt(K0/2)*np.exp(u/2),
                 -50, G1, xtol=1e-14)
b_cross = GAM1 * (G1 - u_cross) / 2
g2_cross = u_cross - 2*np.log(1 + b_cross) - 2*b_cross/(GAM2*(1 + b_cross))
VG2_CROSS = g2_cross * VT
at_cross = solve(device(VG1, VG2_CROSS))
assert abs(at_cross.p) < 1e-9
dv = 1e-4
slope_up = (solve(device(VG1, VG2_CROSS + dv)).p - at_cross.p) / dv
slope_dn = (at_cross.p - solve(device(VG1, VG2_CROSS - dv)).p) / dv
assert abs(slope_up/slope_dn - 1) < 0.02

# ---------- sweep against collocation of the nonlinear problem ----------
back_gates = [0.6, 0.4, VG2_CROSS, 0.2, 0.0, -0.2]
states = [solve(device(VG1, v)) for v in back_gates]
nodes, weights = np.polynomial.legendre.leggauss(100)
nodes, weights = (nodes + 1)/2, weights/2


def collocation(film):
    k, gam1, g1, gam2, g2 = film
    z = np.linspace(0, 1, 81)
    guess = np.minimum(g1 + (g2 - g1)*z, np.log(5/k))
    answer = solve_bvp(
        lambda x, y: np.vstack([y[1], k*np.exp(np.minimum(y[0], 60))]),
        lambda a, b: np.array([a[1] - gam1*(a[0] - g1),
                               b[1] - gam2*(g2 - b[0])]),
        z, np.vstack([guess, np.gradient(guess, z)]),
        tol=1e-8, max_nodes=20000)
    assert answer.success
    return answer.sol


profile_error = charge_error = 0.0
for st in states:
    reference = collocation(st.film)
    z = np.linspace(0, 1, 41)
    profile_error = max(profile_error,
                        np.max(abs(reference(z)[0] - profile(st, z))))
    integral = st.film[0] * np.dot(weights, np.exp(reference(nodes)[0]))
    charge_error = max(charge_error, abs(st.charge/integral - 1))
assert profile_error < 1e-5 and charge_error < 1e-5

# ---------- slope, monotonicity and convexity of the scalar equation ----------
for st in (states[0], states[3]):
    grid = np.linspace(st.film[2] - 20, st.u0, 200)
    slopes = np.array([shoot(u, st.film).dR for u in grid])
    floor = GAM1 + GAM2 + GAM1*GAM2
    assert slopes.min() > floor*(1 - 1e-9)
    assert np.diff(slopes).min() > -1e-8
    for u in (st.u0 - 3, st.u0 - 0.5):
        h = 1e-5
        numeric = (shoot(u+h, st.film).R - shoot(u-h, st.film).R)/(2*h)
        assert abs(numeric/shoot(u, st.film).dR - 1) < 1e-5

# ---------- cancellation: wrong starting gate, and subtracted fields ----------
low_start_error = 0.0
for v in np.linspace(-0.2, 0.0, 21):
    st = solve(device(VG1, v))
    k, _, _, gam2, g2 = st.film
    b_low = gam2*(g2 - st.u1)/2
    c, s, _ = entire(b_low**2 - k*np.exp(st.u1)/2)
    low_start_error = max(low_start_error, abs((c + b_low*s)*st.D - 1))
assert low_start_error > 1e-12
formula_error = subtract_error = 0.0
for v in np.linspace(-0.1, 0.05, 21):
    st = solve(device(0.1, v))
    k, gam1, g1, gam2, g2 = st.film
    integral = k * np.dot(weights, np.exp(profile(st, nodes)))
    fields = gam1*(g1 - st.u0) + gam2*(g2 - st.u1)
    formula_error = max(formula_error, abs(st.charge/integral - 1))
    subtract_error = max(subtract_error, abs(fields/integral - 1))
assert formula_error < 1e-11 and subtract_error > 100*formula_error

# ---------- random devices: convergence and Gauss's law ----------
rng = np.random.default_rng(4)
counts, gauss_error = [], 0.0
for _ in range(500):
    va, vb = rng.uniform(-0.5, 1.0, 2)
    st = solve(device(va, vb, thick=rng.uniform(5, 30),
                      ox1=rng.uniform(0.8, 5), ox2=rng.uniform(0.8, 5)))
    _, gam1, g1, gam2, g2 = st.film
    f1, f2 = gam1*(g1 - st.u0), gam2*(g2 - st.u1)
    gauss_error = max(gauss_error,
                      abs(f1 + f2 - st.charge)/(1 + abs(f1) + abs(f2)))
    counts.append(st.steps)
assert gauss_error < 1e-7

# ---------- neglected quantum confinement and degeneracy ----------
KIN = sc.hbar**2 / (2*sc.m_e*sc.e) * 1e18       # eV nm^2
m_dos = (M_HEAVY*M_LIGHT**2)**(1/3)
NC = 12*(2*np.pi*m_dos*sc.m_e*sc.k*TEMP/sc.h**2)**1.5 * 1e-6
BAND_EDGE = VT * np.log(NC/NI300)               # eV above midgap reference
POINTS = 600
inner = np.arange(1, POINTS + 1)/(POINTS + 1)


def subband_sheet(u, fermi=True):
    """Hard-wall subband sheet density, cm^-2, in a given potential."""
    total = 0.0
    for valleys, mz, mxy in ((2, M_HEAVY, M_LIGHT),
                             (4, M_LIGHT, np.sqrt(M_HEAVY*M_LIGHT))):
        hop = KIN/mz/(THICK/(POINTS + 1))**2
        energy = eigh_tridiagonal(2*hop + BAND_EDGE - VT*u,
                                  -hop*np.ones(POINTS - 1),
                                  eigvals_only=True)
        boltz = np.exp(-energy/VT)
        fill = np.log1p(boltz) if fermi else boltz
        dos = mxy*VT/(2*np.pi*KIN)              # nm^-2, both spins
        total += valleys*dos*fill.sum()*1e14
    return total


thermal = [np.sqrt(4*np.pi*KIN/(m*VT)) for m in (M_HEAVY, M_LIGHT)]
flat_formula = 1 - (thermal[0] + 2*thermal[1])/(6*THICK)
flat_computed = subband_sheet(np.zeros(POINTS), False)/(NI300*THICK*1e-7)
assert abs(flat_computed/flat_formula - 1) < 2e-3

print(f"film, oxides: {THICK}, {OX1}, {OX2} nm; T {TEMP} K")
print(f"n_i {NI300:.1e} cm^-3; permittivities {EPS_SI}, {EPS_OX}")
print(f"front gate {VG1} V; thermal voltage {VT:.6f} V")
print(f"k {K0:.5e}; gam1 {GAM1:.5f}; gam2 {GAM2:.5f} (no unit)")
print(f"p=0 crossing: back gate {VG2_CROSS:.6f} V; b {b_cross:.5f}")
print(f"  front potential there {u_cross*VT:.6f} V")
print(f"  dp/dVg2 above, below: {slope_up:.4f}, {slope_dn:.4f} 1/V")
print("Vg2 V | p | psi front V | psi back V | N cm^-2 | steps")
for v, st in zip(back_gates, states):
    print(f"{v:8.5f} {st.p:10.5f} {st.u0*VT:.6f} {st.u1*VT:.6f}"
          f" {sheet(st):.5e} {st.steps}")
print(f"du1/du0 at Vg2=0.6 V: {states[0].du1:.3f}")
print(f"entire functions, max error {entire_error:.1e}")
print(f"closed K near p=1e-10, max rel. error {closed_error:.1e}")
print(f"profile vs collocation, max {profile_error:.1e} (units kT/e)")
print(f"charge vs collocation, max rel. {charge_error:.1e}")
print(f"low-gate start, max rel. error {low_start_error:.1e}")
print(f"weak charge: formula {formula_error:.1e},"
      f" subtraction {subtract_error:.1e} (rel.)")
print(f"500 random devices: median {np.median(counts):.0f},"
      f" max {max(counts)} steps; Gauss error {gauss_error:.1e}")
print(f"flat-film quantum/classical: {flat_computed:.4f},"
      f" formula {flat_formula:.4f}")
for index in (0, 5):
    st = states[index]
    u = profile(st, inner)
    r_boltz = subband_sheet(u, False)/sheet(st)
    r_fermi = subband_sheet(u)/sheet(st)
    scaled = solve((K0*r_fermi,) + st.film[1:])
    k, ga, g1, gb, g2 = st.film
    shifted = solve((k, ga, g1+np.log(r_fermi), gb, g2+np.log(r_fermi)))
    assert abs(scaled.charge/shifted.charge - 1) < 1e-8
    n_feedback = sheet(scaled, NI300*r_fermi)
    print(f"Vg2={back_gates[index]} V: quantum/classical charge")
    print(f"  Boltzmann {r_boltz:.4f}, Fermi {r_fermi:.4f} (fixed psi)")
    print(f"  gate shift {-VT*np.log(r_fermi)*1e3:.2f} mV;"
          f" N with feedback {n_feedback:.4e} cm^-2")
last = states[-1]
u = profile(last, nodes)
hole_ratio = np.dot(weights, np.exp(-u))/np.dot(weights, np.exp(u))
print(f"holes/electrons at Vg2=-0.2 V: {hole_ratio:.2e}")
doping = 1e15
print(f"residual doping {doping:.0e} cm^-3:"
      f" {doping*THICK*1e-7:.1e} cm^-2")
front = max(abs(VG1 - st.u0*VT)/OX1 for st in states)*10
back = max(abs(v - st.u1*VT)/OX2 for v, st in zip(back_gates, states))*10
print(f"largest oxide fields: front {front:.3f}, back {back:.3f} MV/cm")
barrier, m_ox = 3.1, 0.4
transmission = np.exp(-2*OX1*np.sqrt(m_ox*barrier/KIN))
leak = sc.e*sheet(states[0])*(sc.k*TEMP/sc.h)*transmission
print(f"oxide barrier {barrier} eV, mass {m_ox}: WKB {transmission:.1e}")
print(f"  rough gate leakage at Vg2=0.6 V: {leak:.1e} A/cm^2")
hot, gap = 358.0, 1.12
ni_hot = NI300*(hot/TEMP)**1.5*np.exp(
    -gap*sc.e/(2*sc.k)*(1/hot - 1/TEMP))
hot_sheets = [sheet(solve(device(VG1, v, hot, ni_hot)), ni_hot)
              for v in (0.6, -0.2)]
print(f"at {hot} K (gap {gap} eV): n_i {ni_hot:.2e} cm^-3")
print(f"  N at Vg2=0.6, -0.2 V: {hot_sheets[0]:.4e},"
      f" {hot_sheets[1]:.4e} cm^-2")
length = np.sqrt(EPS_SI*THICK*(OX1 + OX2)/2/(2*EPS_OX))
print(f"source-drain screening length, rough: {length:.2f} nm")
print("OK")
```

Output:

```
film, oxides: 10.0, 1.0, 2.0 nm; T 300.0 K
n_i 1.0e+10 cm^-3; permittivities 11.7, 3.9
front gate 0.6 V; thermal voltage 0.025852 V
k 5.98249e-08; gam1 3.33333; gam2 1.66667 (no unit)
p=0 crossing: back gate 0.412302 V; b 4.66973
  front potential there 0.527567 V
  dp/dVg2 above, below: -39.5380, -39.5605 1/V
Vg2 V | p | psi front V | psi back V | N cm^-2 | steps
 0.60000   -4.30015 0.530467 0.512623 2.44023e+12 12
 0.40000    0.50374 0.527217 0.431573 1.22843e+12 11
 0.41230   -0.00000 0.527567 0.437853 1.28579e+12 11
 0.20000   13.77752 0.517292 0.315174 5.41435e+11 10
 0.00000   35.94133 0.498316 0.185983 1.87356e+11 11
-0.20000   65.84182 0.471754 0.051725 5.13739e+10 10
du1/du0 at Vg2=0.6 V: 40.034
entire functions, max error 3.7e-15
closed K near p=1e-10, max rel. error 6.1e-06
profile vs collocation, max 2.6e-10 (units kT/e)
charge vs collocation, max rel. 5.4e-11
low-gate start, max rel. error 8.5e-10
weak charge: formula 6.7e-16, subtraction 9.1e-09 (rel.)
500 random devices: median 11, max 27 steps; Gauss error 1.9e-08
flat-film quantum/classical: 0.5961, formula 0.5961
Vg2=0.6 V: quantum/classical charge
  Boltzmann 0.4458, Fermi 0.4385 (fixed psi)
  gate shift 21.31 mV; N with feedback 2.0155e+12 cm^-2
Vg2=-0.2 V: quantum/classical charge
  Boltzmann 0.0766, Fermi 0.0766 (fixed psi)
  gate shift 66.41 mV; N with feedback 4.2382e+09 cm^-2
holes/electrons at Vg2=-0.2 V: 1.62e-09
residual doping 1e+15 cm^-3: 1.0e+09 cm^-2
largest oxide fields: front 1.282, back 1.259 MV/cm
oxide barrier 3.1 eV, mass 0.4: WKB 1.1e-05
  rough gate leakage at Vg2=0.6 V: 2.7e+01 A/cm^2
at 358.0 K (gap 1.12 eV): n_i 4.36e+11 cm^-3
  N at Vg2=0.6, -0.2 V: 2.8098e+12, 1.2599e+11 cm^-2
source-drain screening length, rough: 4.74 nm
OK
```
